# Which shear does a defect soften? Selection rules and the Zener pair

**Student:** Silicon pairs along $\langle 111\rangle$ in bcc iron are said to relax under one kind of shear and not under another. Why should a cubic crystal care?

**Lecturer:** Because stress can redistribute defects among orientations only if it gives those orientations different energies. Let me fix the premises.

- The host is cubic, strains are small, and tensile stress is positive.
- A defect has $n$ orientations, which the cubic rotations permute. They are equivalent at zero stress.
- $c_p$ is the number of defects in orientation $p$ per host atom, $c=\sum_p c_p$, and $\Omega$ is the volume per host atom.
- Defects are dilute and do not interact with each other.
- The elastic dipole $\lambda^{(p)}_{ij}=\partial\varepsilon_{ij}/\partial c_p$ does not depend on stress.

Repeated tensor indices are summed, and $\lambda{:}\sigma$ means $\lambda_{ij}\sigma_{ij}$.

## The energy of an orientation

**Student:** Your dipole is a strain. How does it become an energy? I would expect a factor $\tfrac12$, as in elastic energy.

**Lecturer:** The Gibbs free energy per unit volume settles that:

$$dg=-s\,dT-\varepsilon_{ij}\,d\sigma_{ij}+\frac1\Omega\sum_p\mu_p\,dc_p .$$

Equality of its mixed second derivatives gives

$$\frac{\partial\mu_p}{\partial\sigma_{ij}}=-\Omega\frac{\partial\varepsilon_{ij}}{\partial c_p}=-\Omega\lambda^{(p)}_{ij}.$$

The right side is independent of stress, so integration from zero stress produces no $\tfrac12$. With the dilute mixing term,

$$\mu_p=\mu_0-\Omega\,\lambda^{(p)}{:}\sigma+kT\ln c_p .$$

At fixed $c$, equilibrium among orientations requires equal $\mu_p$. Therefore

$$c_p=c\,\frac{e^{\Omega\lambda^{(p)}:\sigma/kT}}{\sum_q e^{\Omega\lambda^{(q)}:\sigma/kT}} .$$

To first order in stress, with $\langle\cdot\rangle$ the plain average over orientations,

$$c_p=\frac cn\left[1+\frac{\Omega}{kT}\left(\lambda^{(p)}-\langle\lambda\rangle\right){:}\sigma\right].$$

**Student:** And the extra strain?

**Lecturer:** Immediately after loading, the populations are still $c/n$; that defines the unrelaxed compliance. After redistribution, the strain has changed by $\sum_p\lambda^{(p)}_{ij}(c_p-c/n)$. Its coefficient of $\sigma_{kl}$ is the compliance increment

$$\delta S_{ijkl}=\beta\left[\langle\lambda_{ij}\lambda_{kl}\rangle-\langle\lambda_{ij}\rangle\langle\lambda_{kl}\rangle\right],\qquad \beta=\frac{c\,\Omega}{kT}.$$

## Two sums of squares

**Student:** That is a fourth-rank tensor. Must I calculate every component?

**Lecturer:** No. The cubic rotations permute the orientations, so $\delta S$ has cubic symmetry and three independent constants. In Voigt notation $S_{11}=S_{1111}$, $S_{12}=S_{1122}$ and $S_{44}=4S_{2323}$. The factor 4 arises because the engineering shear is $\gamma_{23}=2\varepsilon_{23}$ and the stress $\sigma_{23}$ enters the tensor sum twice.

First, the trace of $\lambda^{(p)}$ is the same for every $p$. Contracting $i$ with $j$ therefore makes the bracket vanish, so at fixed $c$

$$\delta(S_{11}+2S_{12})=0 .$$

Second, a fourfold rotation exchanges axes 1 and 2, so $\langle\lambda_{11}\rangle=\langle\lambda_{22}\rangle$ and $\langle\lambda_{11}^2\rangle=\langle\lambda_{22}^2\rangle$. Hence

$$\delta(S_{11}-S_{12})=\beta\langle\lambda_{11}^2-\lambda_{11}\lambda_{22}\rangle=\frac\beta2\left\langle(\lambda_{11}-\lambda_{22})^2\right\rangle .$$

Third, a half turn about axis 3 reverses the sign of $\lambda_{23}$, so its average is zero and

$$\delta S_{44}=4\beta\langle\lambda_{23}^2\rangle .$$

**Student:** So the selection rules are already there?

**Lecturer:** Yes. A sum of squares vanishes only when each term does. For $c>0$, the constant $S_{11}-S_{12}$ relaxes unless $\lambda_{11}=\lambda_{22}$ in every orientation. The constant $S_{44}$ relaxes unless $\lambda_{23}=0$ in every orientation.

## Three defect symmetries

**Student:** Then put the $\langle111\rangle$ pair in.

**Lecturer:** A threefold axis along the unit vector $\mathbf n$ makes the two transverse principal values equal:

$$\lambda_{ij}=\lambda_2\delta_{ij}+(\lambda_1-\lambda_2)n_in_j .$$

For all four $\langle111\rangle$ axes, $n_i^2=\tfrac13$, so the diagonal entries are equal. The off-diagonal entries are $\pm(\lambda_1-\lambda_2)/3$. Thus

$$\boxed{\delta(S_{11}-S_{12})=0,\qquad \delta S_{44}=\frac49\beta(\lambda_1-\lambda_2)^2}\qquad\text{(trigonal)}.$$

**Student:** Would a defect along a cube axis do the reverse?

**Lecturer:** Yes, if it is tetragonal, with $\lambda_1$ along the axis and $\lambda_2$ across it. Its tensors are diagonal, so $\delta S_{44}=0$. In two of the three orientations $(\lambda_{11}-\lambda_{22})^2=(\lambda_1-\lambda_2)^2$, and in the third it is zero. The average is two thirds of that square, which gives $\delta(S_{11}-S_{12})=(\beta/3)(\lambda_1-\lambda_2)^2$.

**Student:** And a $\langle110\rangle$ pair in an fcc crystal?

**Lecturer:** That pair is orthorhombic. For the pair along $[110]$, let $\lambda_1$ belong to $[110]$, $\lambda_2$ to $[1\bar10]$ and $\lambda_3$ to $[001]$. In the cube axes

$$\lambda=\begin{pmatrix}a&d&0\\ d&a&0\\ 0&0&\lambda_3\end{pmatrix},\qquad a=\frac{\lambda_1+\lambda_2}2,\quad d=\frac{\lambda_1-\lambda_2}2 .$$

The other five orientations follow by permuting the axes and reversing $d$. Four of the six have $(\lambda_{11}-\lambda_{22})^2=(a-\lambda_3)^2$, and the other two have zero. Two of the six have $\lambda_{23}^2=d^2$, and the other four have zero. Therefore

$$\delta(S_{11}-S_{12})=\frac\beta3\left[\frac{\lambda_1+\lambda_2}2-\lambda_3\right]^2,\qquad \delta S_{44}=\frac\beta3(\lambda_1-\lambda_2)^2 .$$

Both shear constants can relax.

## Pairs that break up

**Student:** I object to the word "orientation" for a solute pair. Two substitutional atoms are not a rigid rod. They turn by diffusing, and on the way the pair may dissolve. Your $c$ was fixed.

**Lecturer:** Then let the number of pairs respond. I add these premises: solutes interact only as nearest neighbours, with binding energy $E_b$, positive for attraction; only nearest-neighbour pairs have an anisotropic dipole; and the solute fraction $x$ is fixed and small.

In the grand-canonical sum, let each solute carry a weight $z$, and each nearest-neighbour pair an additional factor $e^{E_b/kT}$. To lowest order, a site is occupied with probability $x=z$, and both ends of a given bond are occupied with probability $z^2e^{E_b/kT}=x^2e^{E_b/kT}$.

A bcc site has 8 nearest neighbours. Each bond is shared by two sites, which leaves 4 bonds per atom, one for each $\langle111\rangle$ axis. An fcc site has 12 neighbours and hence 6 bonds per atom. So

$$c_{\rm bcc}=4x^2e^{E_b/kT},\qquad c_{\rm fcc}=6x^2e^{E_b/kT}.$$

**Student:** That is without stress. Doesn't stress change $c$?

**Lecturer:** Take a traceless stress, which is enough to determine both shear constants. A single solute on a cubic site has an isotropic dipole, so its energy does not shift. A pair in orientation $p$ gains the factor $e^{\Omega\lambda^{(p)}:\sigma/kT}$. The first-order change of the total is proportional to $\langle\lambda\rangle{:}\sigma$. Cubic symmetry makes $\langle\lambda\rangle$ a multiple of the unit tensor, so this change is zero.

We can see it explicitly for the $\langle111\rangle$ pair under $\sigma_{23}=\tau$. Two orientations have $\lambda_{23}=+(\lambda_1-\lambda_2)/3$ and two have the opposite sign. With

$$u=\frac{2\Omega(\lambda_1-\lambda_2)\tau}{3kT},$$

the additional shear is

$$\gamma_{23}=\frac{2c(\lambda_1-\lambda_2)}3\times\begin{cases}\tanh u&\text{fixed number of pairs}\\ \sinh u&\text{pairs form and dissolve}\end{cases}$$

where $c$ is the zero-stress value. Both functions have slope 1 at $u=0$, so both give the same $\delta S_{44}$.

**Student:** So rigid rotation was never needed for the shear constants.

**Lecturer:** Right. The result $\delta(S_{11}+2S_{12})=0$, however, did use fixed $c$. For bcc pairs the shear result becomes

$$\boxed{\delta S_{44}=\frac{16}{9}\,\frac{\Omega\,x^2}{kT}\,e^{E_b/kT}(\lambda_1-\lambda_2)^2}$$

At fixed temperature and fixed pair parameters, the strength is proportional to $x^2$: doubling the solute fraction multiplies it by 4.

## Silicon pairs in bcc iron

**Student:** Give me a number. And suppose the silicon atoms repel each other. Does the relaxation vanish?

**Lecturer:** No; repulsion lowers the pair count without making it zero. Consider a model of Fe with a silicon fraction of 0.01 at 700 K. I assume $E_b$ = −0.05 eV, a repulsion, together with an assumed dipole anisotropy $\lambda_1-\lambda_2$ = 0.1 and an assumed atomic volume $\Omega$ = 0.012 nm³. The model host is cubic and has no magnetic strain.

The Boltzmann factor is 0.437, so there are $c$ = 1.75 × 10⁻⁴ pairs per atom, compared with 4.00 × 10⁻⁴ for a random arrangement. Then

- $\beta$ = 2.17 × 10⁻⁴ GPa⁻¹,
- $\delta S_{44}$ = 9.64 × 10⁻⁷ GPa⁻¹,
- $\delta(S_{11}-S_{12})=0$.

**Student:** Compared with what?

**Lecturer:** With the unrelaxed $S_{44}$, which in a cubic crystal is $1/C_{44}$. For the model's unrelaxed stiffness I take the compiled value for bcc Fe at 300 K, $C_{44}$ = 117 GPa (listed by Sha, 2006), and assume that it also applies at 700 K. The relaxation strength is

$$\Delta=\frac{\delta S_{44}}{S_{44}}=C_{44}\,\delta S_{44},$$

which gives $\Delta$ = 1.13 × 10⁻⁴.

**Student:** You linearised in stress. Is that safe at a shear stress of 10 MPa?

**Lecturer:** There $u$ = 8.28 × 10⁻⁴. At a fixed number of pairs, the full Boltzmann average falls below the linear strain by a fraction of 2.3 × 10⁻⁷, in accordance with $\tanh u=u-u^3/3+\dots$. In this model, then, the silicon pairs increase the compliance $S_{44}$ by the fraction 1.13 × 10⁻⁴ and leave $S_{11}-S_{12}$ unchanged.